# Tilted fields and the g-factor of K-valley holes in monolayer WSe2: a program that tests the result

```python
"""Tilted magnetic field and K-valley holes of monolayer WSe2.

Result under test: for holes locked to K,up and K',down the valley Zeeman
splitting E_Z and the cyclotron energy E_c both follow the perpendicular field,
so E_Z/E_c = G*m/2 at every tilt and no coincidence angle exists.
Ordinary carriers instead have E_Z/E_c = g*m/(2*cos(tilt)).

Symbols: m mass in electron masses, DELTA spin-orbit splitting of the valence
band, ORBITAL out-of-plane orbital moment in Bohr magnetons, G = 2*ORBITAL + g0,
tau = +1 (K) or -1 (K'), b = g0*muB*B/2, alpha Rashba coefficient.
Energies in meV, lengths in nm, fields in T. Energies are valence-electron
energies: holes fill the levels from the top downwards.
The material parameters are round numbers of roughly the right size.
"""
import numpy as np
from scipy import constants as const

MUB = const.physical_constants["Bohr magneton in eV/T"][0] * 1e3
G0 = abs(const.physical_constants["electron g factor"][0])
KB = const.k / const.e * 1e3
HBAR2_OVER_ME = const.hbar**2 / const.m_e / const.e * 1e21   # meV nm^2

MASS, MASS_LOWER = 0.45, 0.60
DELTA, ORBITAL = 450.0, 4.0
B_PERP, TILT_MAX = 10.0, 75.0
ALPHA = 10.0            # meV nm
Z_RMS = 0.15            # nm
W_VALLEY = 1.0          # meV
TEMPERATURE = 0.3       # K
MOBILITY = 1.0e4        # cm^2/(V s)
DENSITY = 4.0e12        # cm^-2

SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0, -1.0]).astype(complex)
ID2 = np.eye(2)

b_par_max = B_PERP * np.tan(np.radians(TILT_MAX))
b_total_max = B_PERP / np.cos(np.radians(TILT_MAX))
e_cyc = const.hbar * const.e * B_PERP / (MASS * const.m_e) / const.e * 1e3
g_valley = 2 * ORBITAL + G0
bz = G0 * MUB * B_PERP / 2
bx = G0 * MUB * b_par_max / 2


# ---------- spin problem of the locked valence band ----------
def locked_zeeman(b_par):
    """Valley splitting of the upper spin branch by diagonalization."""
    top = {}
    for tau in (1, -1):
        h = (tau * DELTA / 2 * SZ + G0 * MUB / 2 * (B_PERP * SZ + b_par * SX)
             + tau * ORBITAL * MUB * B_PERP * ID2)
        top[tau] = np.linalg.eigvalsh(h)[-1]
    return top[1] - top[-1]


ez_flat = locked_zeeman(0.0)
ez_tilt = locked_zeeman(b_par_max)
r_plus = np.hypot(DELTA / 2 + bz, bx)
r_minus = np.hypot(DELTA / 2 - bz, bx)
ez_closed = 2 * ORBITAL * MUB * B_PERP + 2 * DELTA * bz / (r_plus + r_minus)
drop_formula = 2 * bz * 2 * bx**2 / DELTA**2
assert abs(ez_flat - g_valley * MUB * B_PERP) < 1e-9
assert abs(ez_tilt - ez_closed) < 1e-9
assert abs((ez_flat - ez_tilt) / drop_formula - 1) < 1e-2


# ---------- tilt experiment simulated on explicit ladders ----------
def smallest_gap(e_zeeman):
    """Smallest gap where both ladders are present, in units of E_c."""
    n = np.arange(30)
    levels = np.sort(np.concatenate([e_cyc * n + e_zeeman / 2,
                                     e_cyc * n - e_zeeman / 2]))
    return np.diff(levels)[12:28].min() / e_cyc


def ordinary_zeeman(b_par):
    """Spin splitting of a carrier whose isotropic g equals g_valley."""
    e = np.linalg.eigvalsh(g_valley * MUB / 2 * (B_PERP * SZ + b_par * SX))
    return e[1] - e[0]


tilts = np.arange(0.0, TILT_MAX + 0.01, 0.02)
b_pars = B_PERP * np.tan(np.radians(tilts))
gaps_ordinary = np.array([smallest_gap(ordinary_zeeman(b)) for b in b_pars])
gaps_locked = np.array([smallest_gap(locked_zeeman(b)) for b in b_pars])
inner = gaps_ordinary[1:-1]
is_min = ((inner < gaps_ordinary[:-2]) & (inner < gaps_ordinary[2:])
          & (inner < 0.02))
found = tilts[1:-1][is_min]
ratio_flat = g_valley * MASS / 2
orders = np.arange(np.ceil(ratio_flat),
                   ratio_flat / np.cos(np.radians(TILT_MAX)))
predicted = np.degrees(np.arccos(ratio_flat / orders))
assert len(found) == len(predicted)
assert np.max(np.abs(found - predicted)) < 0.03     # scan step is 0.02 degree
assert np.ptp(gaps_locked) < 1e-3 and gaps_locked.min() > 0.2


# ---------- where the locking comes from: d shell with spin ----------
def d_shell_pair(tau, zeta, b_perp, b_par):
    """Two spin states of the orbital m_l = 2*tau, lower and upper."""
    ml = np.arange(2, -3, -1)
    raising = np.diag(np.sqrt(6.0 - ml[1:] * (ml[1:] + 1)), 1)
    lx = (raising + raising.T) / 2
    ly = (raising - raising.T) / 2j
    lz = np.diag(ml).astype(float)
    offset = {2: 0.0, 1: 3000.0, 0: 1700.0, -1: 3000.0, -2: 3500.0}
    crystal = np.diag([offset[int(tau * k)] for k in ml])
    h = np.kron(crystal, ID2).astype(complex)
    for l_op, s_op in ((lx, SX), (ly, SY), (lz, SZ)):
        h += zeta * np.kron(l_op, s_op / 2)
    for field, l_op, s_op in ((b_par, lx, SX), (b_perp, lz, SZ)):
        h += MUB * field * (np.kron(l_op, ID2)
                            + G0 * np.kron(np.eye(5), s_op / 2))
    return np.linalg.eigvalsh(h)[:2]


ZETA = DELTA / 2
d_flat = (d_shell_pair(1, ZETA, B_PERP, 0)[1]
          - d_shell_pair(-1, ZETA, B_PERP, 0)[1])
d_tilt = (d_shell_pair(1, ZETA, B_PERP, b_par_max)[1]
          - d_shell_pair(-1, ZETA, B_PERP, b_par_max)[1])
assert abs(d_flat - 2 * (2 + G0 / 2) * MUB * B_PERP) < 1e-8
assert abs(d_tilt / d_flat - 1) < 1e-3
e_zero = d_shell_pair(1, ZETA, 0, 0)[1]
shift_1 = d_shell_pair(1, ZETA, 0, b_par_max)[1] - e_zero
shift_2 = d_shell_pair(1, ZETA, 0, 2 * b_par_max)[1] - e_zero
assert abs(shift_2 / shift_1 - 4) < 0.04           # no linear response
free_flat = np.diff(d_shell_pair(1, 0.0, B_PERP, 0))[0]
free_tilt = np.diff(d_shell_pair(1, 0.0, B_PERP, b_par_max))[0]
# second-order orbital shifts are common to both spins when zeta = 0
assert abs(free_tilt - G0 * MUB * b_total_max) < 1e-8
pair_change = (np.diff(d_shell_pair(1, ZETA, B_PERP, b_par_max))[0]
               - np.diff(d_shell_pair(1, ZETA, B_PERP, 0))[0])
assert abs(pair_change) < 0.02 * (free_tilt - free_flat)


# ---------- Landau levels with Rashba coupling and unequal masses ----------
LB2 = const.hbar / (const.e * B_PERP) * 1e18       # magnetic length squared


def valley_levels(tau, b_par, alpha, mass_lower, size):
    """Valence levels of one valley, from the top downwards."""
    a = np.diag(np.sqrt(np.arange(1, size)), 1).astype(complex)
    kx = (a + a.conj().T) / np.sqrt(2 * LB2)
    ky = 1j * (a - a.conj().T) / np.sqrt(2 * LB2)
    upper, lower = (ID2 + tau * SZ) / 2, (ID2 - tau * SZ) / 2
    kinetic = e_cyc * upper + e_cyc * MASS / mass_lower * lower
    spin = (tau * DELTA / 2 * SZ + G0 * MUB / 2 * (B_PERP * SZ + b_par * SX)
            + tau * ORBITAL * MUB * B_PERP * ID2)
    h = (-np.kron(np.diag(np.arange(size) + 0.5), kinetic)
         + np.kron(np.eye(size), spin)
         + alpha * (np.kron(kx, SY) - np.kron(ky, SX)))
    return np.linalg.eigvalsh(h)[::-1]


def ladder_energies(b_par, alpha, mass_lower, size=60):
    k_levels = valley_levels(1, b_par, alpha, mass_lower, size)
    kp_levels = valley_levels(-1, b_par, alpha, mass_lower, size)
    return k_levels[0] - kp_levels[0], k_levels[0] - k_levels[1]


ez_r0, ec_r0 = ladder_energies(0.0, 0.0, MASS)
ez_r1, ec_r1 = ladder_energies(0.0, ALPHA, MASS)
rashba_shift = 2 * ALPHA**2 / (DELTA * LB2)
assert abs((ez_r1 - ez_r0) / rashba_shift - 1) < 0.03   # (E_c+2*bz)/DELTA left out
assert abs((ec_r0 - ec_r1) / rashba_shift - 1) < 0.03
ez_a, ec_a = ladder_energies(0.0, ALPHA, MASS_LOWER)
ez_b, ec_b = ladder_energies(b_par_max, ALPHA, MASS_LOWER)
ratio_a, ratio_b = ez_a / ec_a, ez_b / ec_b
assert abs(ratio_b / ratio_a - 1) < 1e-3
ez_big, ec_big = ladder_energies(b_par_max, ALPHA, MASS_LOWER, 100)
basis_shift = abs(ez_big / ec_big - ratio_b)
assert basis_shift < 1e-8

# ---------- the ratio and G recovered from gaps at the largest tilt ----------
merged = np.sort(np.concatenate(
    [valley_levels(tau, b_par_max, 0.0, MASS, 60)[:12] for tau in (1, -1)]))
hole_gaps = np.diff(-merged[::-1])[:6]
full_gaps = 0
while abs(hole_gaps[full_gaps] / hole_gaps[0] - 1) < 1e-3:
    full_gaps += 1
ratio_from_gaps = full_gaps + hole_gaps[full_gaps] / hole_gaps[0]
g_from_gaps = 2 * ratio_from_gaps / MASS
assert abs(g_from_gaps - g_valley) < 1e-3

# ---------- finite thickness: parabolic layer in a tilted field ----------
e_conf = HBAR2_OVER_ME / (2 * MASS * Z_RMS**2)
wx = e_cyc * b_par_max / B_PERP
motion = np.array([[0, -e_cyc, 0, 0], [e_cyc, 0, -wx, 0],
                   [0, wx, 0, -e_conf], [0, 0, e_conf, 0]])
e_cyc_thick = np.sort(np.abs(np.linalg.eigvals(motion).imag))[0]
thick_rel = 1 - e_cyc_thick / e_cyc
assert abs(thick_rel / (wx**2 / (2 * e_conf**2)) - 1) < 0.01

# ---------- intervalley scalar disorder opened by the in-plane field ----------
def disorder_splitting(in_plane):
    h4 = (DELTA / 2 * np.kron(SZ, SZ) + in_plane * np.kron(ID2, SX)
          + W_VALLEY * np.kron(SX, ID2))
    e = np.linalg.eigvalsh(h4)
    return e[3] - e[2]


valley_coupling = disorder_splitting(bx) / 2
assert disorder_splitting(0.0) < 1e-9
assert abs(valley_coupling / (2 * bx * W_VALLEY / DELTA) - 1) < 1e-2

# ---------- conditions of use ----------
gap_min = gaps_locked.min() * e_cyc
tau_scatter = MASS * const.m_e * MOBILITY * 1e-4 / const.e
broadening = const.hbar / tau_scatter / const.e * 1e3
density_lower = DELTA * MASS / (np.pi * HBAR2_OVER_ME) * 1e14
filling = DENSITY * 1e4 * const.h / (const.e * B_PERP)
b_unlock = DELTA / (G0 * MUB)
assert KB * TEMPERATURE < gap_min and broadening < gap_min
assert DENSITY < density_lower and b_par_max < 0.05 * b_unlock

# ---------- output ----------
print(f"hole mass: {MASS:.2f} m_e; lower-branch mass: {MASS_LOWER:.2f} m_e")
print(f"spin-orbit splitting: {DELTA:.0f} meV")
print(f"orbital moment L: {ORBITAL:.1f} muB; free-spin g0: {G0:.4f}")
print(f"valley G = 2L + g0: {g_valley:.4f}")
print(f"perpendicular field: {B_PERP:.1f} T; largest tilt: {TILT_MAX:.0f} deg")
print(f"at largest tilt: B_par {b_par_max:.2f} T, B_total {b_total_max:.2f} T")
print(f"cyclotron energy: {e_cyc:.4f} meV")
print(f"valley Zeeman energy, no tilt: {ez_flat:.6f} meV")
print(f"valley Zeeman energy, largest tilt: {ez_tilt:.6f} meV")
print(f"its drop, diagonalized: {ez_flat - ez_tilt:.3e} meV")
print(f"its drop, formula: {drop_formula:.3e} meV")
print(f"E_Z/E_c locked, no tilt: {ez_flat / e_cyc:.5f}")
print(f"E_Z/E_c locked, largest tilt: {ez_tilt / e_cyc:.5f}")
print(f"E_Z/E_c ordinary, largest tilt: {ordinary_zeeman(b_par_max)/e_cyc:.4f}")
print("ordinary coincidence orders j:", " ".join(f"{j:.0f}" for j in orders))
print("angles from scan (deg):", " ".join(f"{t:.2f}" for t in found))
print("angles from formula (deg):", " ".join(f"{t:.2f}" for t in predicted))
print(f"locked smallest gap over all tilts: {gaps_locked.min():.5f} to "
      f"{gaps_locked.max():.5f} E_c")
print(f"d shell valley splitting, no tilt: {d_flat:.6f} meV")
print(f"d shell valley splitting, largest tilt: {d_tilt:.6f} meV")
print(f"d shell in-plane shift at B_par: {shift_1:.5f} meV")
print(f"d shell in-plane shift at 2 B_par: {shift_2:.5f} meV")
print(f"spin splitting without spin-orbit, no tilt: {free_flat:.4f} meV")
print(f"spin splitting without spin-orbit, tilted: {free_tilt:.4f} meV")
print(f"tilt change of spin splitting with spin-orbit: {pair_change:.4f} meV")
print(f"Rashba coefficient: {ALPHA:.1f} meV nm")
print(f"magnetic length: {np.sqrt(LB2):.3f} nm")
print(f"Rashba shift, formula: {rashba_shift:.5f} meV")
print(f"Rashba rise of E_Z: {ez_r1 - ez_r0:.5f} meV")
print(f"Rashba fall of E_c at K: {ec_r0 - ec_r1:.5f} meV")
print(f"ratio with Rashba and unequal masses, no tilt: {ratio_a:.5f}")
print(f"same ratio, largest tilt: {ratio_b:.5f}")
print(f"basis shift of that ratio (60 to 100 levels): {basis_shift:.1e}")
print("first hole gaps (meV):", " ".join(f"{x:.4f}" for x in hole_gaps))
print(f"full gaps before the fractional one: {full_gaps}")
print(f"ratio from gaps: {ratio_from_gaps:.4f}; G from gaps: {g_from_gaps:.4f}")
print(f"rms half-thickness: {Z_RMS:.2f} nm; confinement: {e_conf:.0f} meV")
print(f"relative fall of E_c from thickness: {thick_rel:.2e}")
print(f"intervalley disorder W: {W_VALLEY:.1f} meV")
print(f"valley coupling it gives at largest tilt: {valley_coupling:.5f} meV")
print(f"smallest gap: {gap_min:.4f} meV = {gap_min / KB:.2f} K")
print(f"temperature: {TEMPERATURE:.1f} K; kT: {KB * TEMPERATURE:.4f} meV")
print(f"mobility: {MOBILITY:.0f} cm2/Vs; hbar/tau: {broadening:.4f} meV")
print(f"hole density: {DENSITY:.1e} cm^-2; filling factor: {filling:.2f}")
print(f"density where lower spin branch fills: {density_lower:.2e} cm^-2")
print(f"in-plane field that would unlock the spin: {b_unlock:.0f} T")
print("done: every assertion held")
```

Running it gives:

```
hole mass: 0.45 m_e; lower-branch mass: 0.60 m_e
spin-orbit splitting: 450 meV
orbital moment L: 4.0 muB; free-spin g0: 2.0023
valley G = 2L + g0: 10.0023
perpendicular field: 10.0 T; largest tilt: 75 deg
at largest tilt: B_par 37.32 T, B_total 38.64 T
cyclotron energy: 2.5726 meV
valley Zeeman energy, no tilt: 5.789724 meV
valley Zeeman energy, largest tilt: 5.789671 meV
its drop, diagonalized: 5.354e-05 meV
its drop, formula: 5.354e-05 meV
E_Z/E_c locked, no tilt: 2.25052
E_Z/E_c locked, largest tilt: 2.25050
E_Z/E_c ordinary, largest tilt: 8.6953
ordinary coincidence orders j: 3 4 5 6 7 8
angles from scan (deg): 41.40 55.76 63.24 67.98 71.24 73.66
angles from formula (deg): 41.39 55.76 63.25 67.97 71.25 73.66
locked smallest gap over all tilts: 0.25050 to 0.25052 E_c
d shell valley splitting, no tilt: 3.474372 meV
d shell valley splitting, largest tilt: 3.474328 meV
d shell in-plane shift at B_par: 0.00689 meV
d shell in-plane shift at 2 B_par: 0.02756 meV
spin splitting without spin-orbit, no tilt: 1.1590 meV
spin splitting without spin-orbit, tilted: 4.4781 meV
tilt change of spin splitting with spin-orbit: 0.0169 meV
Rashba coefficient: 10.0 meV nm
magnetic length: 8.113 nm
Rashba shift, formula: 0.00675 meV
Rashba rise of E_Z: 0.00670 meV
Rashba fall of E_c at K: 0.00670 meV
ratio with Rashba and unequal masses, no tilt: 2.25904
same ratio, largest tilt: 2.25903
basis shift of that ratio (60 to 100 levels): 4.7e-12
first hole gaps (meV): 2.5726 2.5726 0.6444 1.9282 0.6444 1.9282
full gaps before the fractional one: 2
ratio from gaps: 2.2505; G from gaps: 10.0022
rms half-thickness: 0.15 nm; confinement: 3763 meV
relative fall of E_c from thickness: 3.26e-06
intervalley disorder W: 1.0 meV
valley coupling it gives at largest tilt: 0.00961 meV
smallest gap: 0.6444 meV = 7.48 K
temperature: 0.3 K; kT: 0.0259 meV
mobility: 10000 cm2/Vs; hbar/tau: 0.2573 meV
hole density: 4.0e+12 cm^-2; filling factor: 16.54
density where lower spin branch fills: 8.46e+13 cm^-2
in-plane field that would unlock the spin: 3883 T
done: every assertion held
```
